# Potential step and spurious periodic field of a dipolar slab: verification in Python

```python
"""Potential step and spurious periodic field of a dipolar slab.

Result under test: a neutral slab with normal dipole p per lateral area A has
the vacuum potential step  step = p/(eps0*A).  In a periodic cell of total
length L without dipole correction, the vacuum field is  field = step/L.
For a slab of thickness w and relative permittivity eps_r, carrying a fixed
dipole layer p on its face, the field is step/(L - w + w/eps_r).
All calculations use SI units; z is the surface normal.
"""
import numpy as np
from scipy import constants as const

eps0 = const.epsilon_0
charge_e = const.e
nm = 1e-9
debye = 1e-21 / const.c          # definition of the debye in C m

area = 0.40 * nm**2
dipole = 1.0 * debye
cell = 3.0 * nm
thickness = 1.0 * nm
slab_bottom = 1.0 * nm
slab_top = slab_bottom + thickness

# Rough typical values for Ga2O3, used only to size neglected effects
eps_electronic = 3.5
eps_static = 10.0
gap_ev = 5.0
breakdown_field = 8e8            # V/m

step = dipole / (eps0 * area)
field = step / cell


def check(value, expected, rtol):
    assert abs(value - expected) <= rtol * abs(expected), (value, expected)


def make_charge(z, centres, weights, width=0.03 * nm):
    """Neutral set of Gaussian sheets, scaled to the chosen dipole."""
    rho = np.zeros_like(z)
    for centre, weight in zip(centres, weights):
        rho += weight * np.exp(-0.5 * ((z - centre) / width)**2)
    dz = z[1] - z[0]
    return rho * dipole / (area * np.sum(z * rho) * dz)


def periodic_potential(rho, length):
    """Fourier solution of Poisson's equation with zero mean potential."""
    n = len(rho)
    wave = 2 * np.pi * np.fft.fftfreq(n, d=length / n)
    rho_g = np.fft.fft(rho)
    phi_g = np.zeros(n, dtype=complex)
    phi_g[1:] = rho_g[1:] / (eps0 * wave[1:]**2)
    return np.fft.ifft(phi_g).real


def vacuum_field(z, phi, low, high):
    window = (z > low) & (z < high)
    return -np.polyfit(z[window] / nm, phi[window], 1)[0] / nm


# Isolated slab from the Green function, periodic slab from Fourier series
centres = np.array([1.2, 1.5, 1.8]) * nm
weights = [-1.0, 0.3, 0.7]
n_grid = 1200
dz = cell / n_grid
z = np.arange(n_grid) * dz
rho = make_charge(z, centres, weights)
phi_open = -(np.abs(z[:, None] - z[None, :]) @ rho) * dz / (2 * eps0)
step_numeric = phi_open[-1] - phi_open[0]
check(step_numeric, step, 1e-6)

phi_per = periodic_potential(rho, cell)
field_numeric = vacuum_field(z, phi_per, 2.1 * nm, 2.9 * nm)
check(field_numeric, field, 1e-5)

# Drop through the vacuum, from the top face to the next slab's bottom face
i_top = round(slab_top / dz)
i_bottom = round(slab_bottom / dz)
drop_numeric = phi_per[i_top] - phi_per[i_bottom]
drop = step * (1 - thickness / cell)
check(drop_numeric, drop, 1e-5)

# A linear correction must restore two flat levels and the isolated step
phi_corrected = phi_per + field * z
left = phi_corrected[z < 0.9 * nm]
right = phi_corrected[z > 2.1 * nm]
assert np.ptp(left) < 1e-5 * step and np.ptp(right) < 1e-5 * step
step_corrected = right.mean() - left.mean()
check(step_corrected, step_numeric, 1e-5)

# Fixed-charge energy error; the Green-function kink limits grid accuracy
energy_numeric = 0.5 * area * np.sum(rho * (phi_per - phi_open)) * dz
energy_error = -0.5 * dipole * field
check(energy_numeric, energy_error, 1e-3)

# Same slab in a cell twice as long
z_long = np.arange(2 * n_grid) * dz
rho_long = make_charge(z_long, centres, weights)
phi_long = periodic_potential(rho_long, 2 * cell)
field_long = vacuum_field(z_long, phi_long, 2.1 * nm, 5.9 * nm)
check(field_long, step / (2 * cell), 1e-5)


def dielectric_cell(eps_r, n=600):
    """Finite-difference periodic solution; returns field and total dipole."""
    h = cell / n
    nodes = np.arange(n) * h
    links = nodes + 0.5 * h
    inside = (links > slab_bottom) & (links < slab_top)
    eps = np.where(inside, eps_r, 1.0)
    free = make_charge(nodes, np.array([2.2, 2.5]) * nm, [-1.0, 1.0])
    matrix = np.zeros((n, n))
    for i in range(n):
        matrix[i, i] = eps[i] + eps[i - 1]
        matrix[i, (i + 1) % n] -= eps[i]
        matrix[i, i - 1] -= eps[i - 1]
    source = free * h**2 / eps0
    matrix[0, :] = 0.0
    matrix[0, 0] = 1.0
    source[0] = 0.0
    phi = np.linalg.solve(matrix, source)
    link_field = (phi - np.roll(phi, -1)) / h
    induced = eps0 * area * np.sum((eps - 1) * link_field) * h
    outside = vacuum_field(nodes, phi, 0.1 * nm, 0.9 * nm)
    return outside, dipole + induced


def polarized_field(eps_r):
    return step / (cell - thickness + thickness / eps_r)


polarized = {}
for eps_r in (eps_electronic, eps_static):
    e_vac, p_total = dielectric_cell(eps_r)
    check(e_vac, polarized_field(eps_r), 1e-5)
    check(e_vac, p_total / (eps0 * area * cell), 1e-5)
    polarized[eps_r] = (e_vac, p_total)
field_metal = step / (cell - thickness)
# A finite permittivity of 1e4 leaves a relative offset near 5e-5
check(dielectric_cell(1e4)[0], field_metal, 2e-4)

# Real-space sum over a square lattice of point dipoles
spacing = np.sqrt(area)
index = np.arange(-802, 803)


def lattice_potential(height, shift):
    """Disc sums at two radii, extrapolated to an infinite plane."""
    x2 = ((index + shift) * spacing)**2
    r2 = x2[:, None] + x2[None, :]
    term = dipole * height / (4 * np.pi * eps0 * (r2 + height**2)**1.5)
    small = term[r2 <= (400 * spacing)**2].sum()
    large = term[r2 <= (800 * spacing)**2].sum()
    return 2 * large - small


def lateral_range(height):
    return 4 * step * np.exp(-2 * np.pi * height / spacing)


for height in (0.5 * nm, 1.0 * nm):
    atop = lattice_potential(height, 0.0)
    hollow = lattice_potential(height, 0.5)
    check(atop - hollow, lateral_range(height), 1e-2)
# At the larger height the mean of both sites is half the step
step_lattice = atop + hollow
check(step_lattice, step, 1e-4)

# Size of neglected effects for the oxide example
e_el, p_el = polarized[eps_electronic]
e_st, p_st = polarized[eps_static]
inner_field = e_el / eps_electronic
tilt = inner_field * thickness
vacuum_drop_el = e_el * (cell - thickness)
assert tilt < gap_ev and vacuum_drop_el < gap_ev
assert inner_field < breakdown_field
v_nm = 1 / nm
mv_cm = 1e8

print(f"surface area: {area/nm**2:.2f} nm^2")
print(f"dipole: {dipole/debye:.2f} D")
print(f"dipole in SI: {dipole:.5e} C m")
print(f"dipole in electron units: {dipole/(charge_e*nm):.5f} e nm")
print(f"vacuum permittivity: {eps0:.5e} F/m")
print(f"dipole per area: {dipole/area:.4e} C/m")
print(f"cell length: {cell/nm:.2f} nm")
print(f"slab thickness: {thickness/nm:.2f} nm")
print(f"potential step, formula: {step:.4f} V")
print(f"potential step, Green function: {step_numeric:.4f} V")
print(f"potential step, point-dipole sum: {step_lattice:.4f} V")
print(f"spurious field, formula: {field/v_nm:.4f} V/nm")
print(f"spurious field, Fourier solution: {field_numeric/v_nm:.4f} V/nm")
print(f"spurious field, converted: {field/mv_cm:.3f} MV/cm")
print(f"apparent drop across vacuum: {drop_numeric:.4f} V")
print(f"step after linear correction: {step_corrected:.4f} V")
print(f"fixed-charge energy error: {energy_numeric/charge_e*1e3:.2f} meV per cell")
print(f"field in 6 nm cell: {field_long/v_nm:.4f} V/nm")
print(f"cell length for 0.01 V/nm: {step/(0.01*v_nm)/nm:.1f} nm")
print(f"rough permittivity, fixed ions: {eps_electronic:.1f}")
print(f"rough permittivity, relaxed ions: {eps_static:.0f}")
print(f"field, polarizable slab, fixed ions: {e_el/v_nm:.3f} V/nm")
print(f"field, polarizable slab, relaxed ions: {e_st/v_nm:.3f} V/nm")
print(f"field, metallic limit: {field_metal/v_nm:.3f} V/nm")
print(f"total dipole, fixed ions: {p_el/debye:.3f} D")
print(f"total dipole, relaxed ions: {p_st/debye:.3f} D")
print(f"field increase, fixed ions: {100*(e_el/field-1):.0f} percent")
print(f"field increase, relaxed ions: {100*(e_st/field-1):.0f} percent")
print(f"field inside slab, fixed ions: {inner_field/mv_cm:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_field/mv_cm:.0f} MV/cm")
print(f"band tilt across slab, fixed ions: {tilt:.3f} eV")
print(f"vacuum drop, fixed ions: {vacuum_drop_el:.3f} V")
print(f"rough band gap: {gap_ev:.0f} eV")
print(f"lateral variation at 0.5 nm: {lateral_range(0.5*nm)*1e3:.1f} mV")
print(f"lateral variation at 1.0 nm: {lateral_range(1.0*nm)*1e3:.2f} mV")
print("tests ok")
```

Printed output:

```
surface area: 0.40 nm^2
dipole: 1.00 D
dipole in SI: 3.33564e-30 C m
dipole in electron units: 0.02082 e nm
vacuum permittivity: 8.85419e-12 F/m
dipole per area: 8.3391e-12 C/m
cell length: 3.00 nm
slab thickness: 1.00 nm
potential step, formula: 0.9418 V
potential step, Green function: 0.9418 V
potential step, point-dipole sum: 0.9418 V
spurious field, formula: 0.3139 V/nm
spurious field, Fourier solution: 0.3139 V/nm
spurious field, converted: 3.139 MV/cm
apparent drop across vacuum: 0.6279 V
step after linear correction: 0.9418 V
fixed-charge energy error: -3.27 meV per cell
field in 6 nm cell: 0.1570 V/nm
cell length for 0.01 V/nm: 94.2 nm
rough permittivity, fixed ions: 3.5
rough permittivity, relaxed ions: 10
field, polarizable slab, fixed ions: 0.412 V/nm
field, polarizable slab, relaxed ions: 0.448 V/nm
field, metallic limit: 0.471 V/nm
total dipole, fixed ions: 1.312 D
total dipole, relaxed ions: 1.429 D
field increase, fixed ions: 31 percent
field increase, relaxed ions: 43 percent
field inside slab, fixed ions: 1.18 MV/cm
rough breakdown field: 8 MV/cm
band tilt across slab, fixed ions: 0.118 eV
vacuum drop, fixed ions: 0.824 V
rough band gap: 5 eV
lateral variation at 0.5 nm: 26.2 mV
lateral variation at 1.0 nm: 0.18 mV
tests ok
```
